# Charged-defect supercells: image corrections and the sign of U: verification in Python

```python
# Result under test: for charges 0, 1, 2 in one cubic supercell, leaving out
# the image correction q^2*Delta lowers U = E(0)+E(2)-2E(1) by 2*Delta, where
# Delta = alpha*K/(2*eps*L), K = e^2/(4 pi eps0), L = cell side, eps = relative
# permittivity and alpha = cubic lattice constant of the image energy.
# Model: q holes in a Gaussian trap, with variational Gaussian orbitals of
# density width s per axis, screened repulsion and local lattice relaxation.
# Energies are in eV and lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import erf

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
KB = const.k / const.e

# Rough typical values for cubic SiC and a high-k gate dielectric
a_lat, eps, eps_fast, gap = 0.436, 9.7, 6.5, 2.4
eps_gate, distance = 20.0, 2.0
temperature, doping_cm3 = 450.0, 1e16
# Chosen model parameters of the trap
depth, well_width, lattice_gain = 5.0, 0.20, 0.15


# Lattice constant from point charges minus a uniform cube of background
def neutral_cube_potential(N, cube_integral):
    n = np.arange(-N, N + 1)
    r2 = (n[:, None, None]**2 + n[None, :, None]**2
          + n[None, None, :]**2).astype(float).ravel()
    return np.sum(1 / np.sqrt(r2[r2 > 0])) - cube_integral * (2*N + 1)**2


face = dblquad(lambda y, x: 1 / np.sqrt(x*x + y*y + 0.25),
               0, 0.5, 0, 0.5, epsabs=1e-12, epsrel=1e-12)[0]
cube_integral = 1.5 * 4 * face
N1, N2 = 20, 40
p1 = neutral_cube_potential(N1, cube_integral)
p2 = neutral_cube_potential(N2, cube_integral)
w1, w2 = (2*N1 + 1)**2, (2*N2 + 1)**2
cells_potential = (w2*p2 - w1*p1) / (w2 - w1)
alpha = -(cells_potential - np.pi / 6)


# Isolated minus periodic interaction for a 1 x 1 x c cell, reciprocal sum
def shape_constant(c):
    s = 0.1
    n = np.arange(-13, 14)
    m = np.arange(-int(13*c), int(13*c) + 1)
    g2 = (2*np.pi)**2 * (n[:, None, None]**2 + n[None, :, None]**2
                         + (m[None, None, :] / c)**2).ravel()
    g2 = g2[g2 > 0]
    periodic = 4*np.pi / c * np.sum(np.exp(-g2*s*s) / g2)
    return 1 / (np.sqrt(np.pi)*s) + 4*np.pi*s*s / c - periodic


alpha_reciprocal = shape_constant(1)
alpha_long = shape_constant(5)
assert abs(alpha - alpha_reciprocal) < 1e-6
assert alpha > 0 and alpha_long < 0

# Shells of reciprocal vectors for the energy of periodic Gaussians
NMAX = 40
n = np.arange(-NMAX, NMAX + 1)
squares = (n[:, None, None]**2 + n[None, :, None]**2
           + n[None, None, :]**2).ravel()
counts = np.bincount(squares)[:NMAX**2 + 1]
shell = np.nonzero(counts)[0]
shell = shell[shell > 0]
counts = counts[shell]


def periodic_interaction(s, L):
    g2 = (2*np.pi / L)**2 * shell
    return 4*np.pi / L**3 * np.sum(counts * np.exp(-g2*s*s) / g2)


def isolated_interaction(s):
    return 1 / (np.sqrt(np.pi) * s)


def kinetic(s):
    return 0.75 * HB / s**2


def trap(s):
    return -depth * (well_width**2 / (well_width**2 + s*s))**1.5


# Check the three Gaussian expectation values by radial quadrature
s_test = 0.13


def density(r):
    return np.exp(-r*r / (2*s_test**2)) / (2*np.pi*s_test**2)**1.5


def radial(f):
    return quad(lambda r: 4*np.pi*r*r*density(r)*f(r), 0, 12*s_test,
                epsabs=1e-12, epsrel=1e-11)[0]


assert np.isclose(radial(lambda r: HB*(r / (2*s_test**2))**2),
                  kinetic(s_test), rtol=1e-8)
assert np.isclose(radial(lambda r: -depth*np.exp(-r*r/(2*well_width**2))),
                  trap(s_test), rtol=1e-8)
assert np.isclose(radial(lambda r: erf(r/(np.sqrt(2)*s_test))/max(r, 1e-14)),
                  isolated_interaction(s_test), rtol=1e-8)


def solve(q, L=None, gain=lattice_gain):
    if q == 0:
        return 0.0, 0.0

    def electronic(s):
        J = isolated_interaction(s)
        value = q*(kinetic(s) + trap(s)) + q*(q - 1)/2 * K*J/eps
        if L is not None:
            value += q*q/2 * K/eps * (periodic_interaction(s, L) - J)
        return value

    orbital = minimize_scalar(electronic, bounds=(0.08, 0.25),
                              method='bounded', options={'xatol': 1e-9})
    assert 0.085 < orbital.x < 0.245
    lattice = minimize_scalar(lambda x: gain*(x*x - 2*q*x))
    return orbital.fun + lattice.fun, orbital.x


def energies(L=None, gain=lattice_gain):
    return np.array([solve(q, L, gain)[0] for q in (0, 1, 2)])


def effective_U(E):
    return E[0] + E[2] - 2*E[1]


E_iso = energies()
U_iso = effective_U(E_iso)
U_no_lattice = effective_U(energies(gain=0.0))
assert np.isclose(U_iso, U_no_lattice - 2*lattice_gain, atol=1e-7)
s1, s2 = solve(1)[1], solve(2)[1]

# Separate minimizations in finite cells against the derived shifts
rows, raw_sets = [], []
for m in (2, 3, 4, 5):
    L = m * a_lat
    E_raw = energies(L)
    U_raw = effective_U(E_raw)
    Delta = alpha*K / (2*eps*L)
    spread = K*4*np.pi*(2*s2**2 - s1**2) / (eps*L**3)
    residual = U_raw + 2*Delta - U_iso
    # Orbital relaxation is second order and weakens rapidly with L
    assert np.isclose(residual, spread, rtol=0.08 if m == 2 else 0.03)
    rows.append((8*m**3, L, Delta, U_raw, U_raw + 2*Delta, residual, spread))
    raw_sets.append(E_raw)
assert U_iso > 0 and rows[0][3] < 0
assert abs(rows[-1][5]) < abs(rows[0][5]) / 10

L0, Delta0, U0 = rows[0][1:4]
E_raw0 = raw_sets[0]
E_point = E_raw0 + np.array([0, 1, 4])*Delta0
L_formula = alpha*K / (eps*U_iso)
L_root = brentq(lambda L: effective_U(energies(L)), 1.0, 2.5, xtol=1e-7)
# The simple critical length leaves out the finite charge spread
assert np.isclose(L_root, L_formula, rtol=0.07)

# Stability from the lowest formation energy, not from the formula for U
fermi = np.linspace(0, gap, 24001)
charges = np.arange(3)


def plus_window(E):
    formation = E[:, None] + charges[:, None]*fermi
    return np.sum(np.argmin(formation, axis=0) == 1) * (fermi[1] - fermi[0])


window_iso, window_raw = plus_window(E_iso), plus_window(E_raw0)
window_aligned = plus_window(E_iso + 0.1*charges)
assert abs(window_iso - U_iso) < 3e-4
assert abs(window_aligned - U_iso) < 3e-4
assert window_raw == 0

# Equilibrium fraction of the singly charged state, spin degeneracy two
kT = KB * temperature


def largest_plus_fraction(E):
    exponent = -(E[:, None] + charges[:, None]*fermi) / kT
    exponent -= exponent.max(axis=0)
    weight = np.array([1, 2, 1])[:, None] * np.exp(exponent)
    return np.max(weight[1] / weight.sum(axis=0))


frac_iso = largest_plus_fraction(E_iso)
frac_raw = largest_plus_fraction(E_raw0)
for U, fraction in ((U_iso, frac_iso), (U0, frac_raw)):
    assert np.isclose(fraction, 1 / (1 + np.exp(-U/(2*kT))), atol=1e-5)

# Real interface image: check both electrostatic boundary conditions
beta = (eps - eps_gate) / (eps + eps_gate)


def phi_channel(x, z):
    return K/eps * (1/np.hypot(x, z - distance)
                    + beta/np.hypot(x, z + distance))


def phi_gate(x, z):
    return 2*K / (eps + eps_gate) / np.hypot(x, z - distance)


h = 1e-4
for x in (0.3, 1.0, 3.0):
    assert np.isclose(phi_channel(x, 0), phi_gate(x, 0), rtol=1e-10)
    d1 = (phi_channel(x, h) - phi_channel(x, -h)) / (2*h)
    d2 = (phi_gate(x, h) - phi_gate(x, -h)) / (2*h)
    assert np.isclose(eps*d1, eps_gate*d2, rtol=1e-6)
interface_energy = 0.5*K*beta / (eps*2*distance)

# Neighbour overlap of one-hole Gaussian orbitals
overlap = np.exp(-L0**2 / (8*s1**2))
overlap_num = quad(lambda x: np.exp(-(x*x + (x - L0)**2)/(4*s1*s1))
                   / np.sqrt(2*np.pi*s1*s1), -2, 3,
                   points=[0, L0/2, L0], epsabs=1e-12)[0]
assert np.isclose(overlap, overlap_num, rtol=1e-7)
screening_nm = 1e9*np.sqrt(eps*const.epsilon_0*const.k*temperature
                           / (const.e**2*doping_cm3*1e6))

print(f"Coulomb constant K = {K:.6f} eV nm")
print(f"lattice constant = {a_lat:.3f} nm (rough)")
print(f"static, electronic permittivity = {eps:.1f}, {eps_fast:.1f} (rough)")
print(f"band gap = {gap:.1f} eV (rough)")
print(f"trap depth, width = {depth:.2f} eV, {well_width:.2f} nm")
print(f"local lattice gain lambda = {lattice_gain:.3f} eV")
print(f"alpha, neutral cubes = {alpha:.7f}")
print(f"alpha, reciprocal sum = {alpha_reciprocal:.7f}")
print(f"image constant of 1x1x5 cell = {alpha_long:.5f}")
print(f"isolated widths s1, s2 = {s1:.5f}, {s2:.5f} nm")
print(f"isolated E(1), E(2) = {E_iso[1]:.5f}, {E_iso[2]:.5f} eV")
print(f"U without local lattice gain = {U_no_lattice:.5f} eV")
print(f"isolated U = {U_iso:.5f} eV")
for atoms, L, D, U, Up, residual, spread in rows:
    print(f"{atoms} atoms: L = {L:.3f} nm, Delta = {D:.5f} eV")
    print(f"  2 Delta = {2*D:.5f} eV, raw U = {U:.5f} eV")
    print(f"  U after q^2 Delta correction = {Up:.5f} eV")
    print(f"  leftover, spread formula = {residual:.5f}, {spread:.5f} eV")
print(f"64 atoms, raw E(1), E(2) = {E_raw0[1]:.5f}, {E_raw0[2]:.5f} eV")
for name, E in (("isolated", E_iso), ("raw 64", E_raw0),
                ("corrected 64", E_point)):
    print(f"{name} levels 0/+, +/2+ = {E[0]-E[1]:.5f}, {E[1]-E[2]:.5f} eV")
print(f"raw 64-atom level 0/2+ = {(E_raw0[0]-E_raw0[2])/2:.5f} eV")
print(f"critical L, simple formula = {L_formula:.4f} nm")
print(f"critical L, full model = {L_root:.4f} nm")
print(f"+ window, isolated = {window_iso:.4f} eV")
print(f"+ window, raw 64 atoms = {window_raw:.4f} eV")
print(f"+ window with 0.1 eV alignment = {window_aligned:.4f} eV")
print(f"temperature, kT = {temperature:.0f} K, {kT:.5f} eV")
print(f"largest + fraction, isolated = {frac_iso:.5f}")
print(f"largest + fraction, raw 64 atoms = {frac_raw:.5f}")
print(f"2 Delta with frozen ions, 64 atoms = {2*Delta0*eps/eps_fast:.5f} eV")
print(f"gate permittivity, distance = {eps_gate:.1f}, {distance:.1f} nm")
print(f"real interface image, q=1 = {interface_energy:.5f} eV")
print(f"real interface change of U = {2*interface_energy:.5f} eV")
print(f"neighbour orbital overlap, 64 atoms = {overlap:.5f}")
print(f"overlap times |E(1)| = {overlap*abs(E_iso[1]):.5f} eV (not the level shift)")
print(f"carrier density = {doping_cm3:.1e} cm^-3")
print(f"carrier screening length = {screening_nm:.2f} nm")
print("all tests passed")
```

Printed output:

```
Coulomb constant K = 1.439965 eV nm
lattice constant = 0.436 nm (rough)
static, electronic permittivity = 9.7, 6.5 (rough)
band gap = 2.4 eV (rough)
trap depth, width = 5.00 eV, 0.20 nm
local lattice gain lambda = 0.150 eV
alpha, neutral cubes = 2.8372975
alpha, reciprocal sum = 2.8372975
image constant of 1x1x5 cell = -1.33572
isolated widths s1, s2 = 0.14443, 0.15140 nm
isolated E(1), E(2) = -1.44433, -2.62216 eV
U without local lattice gain = 0.56650 eV
isolated U = 0.26650 eV
64 atoms: L = 0.872 nm, Delta = 0.24151 eV
  2 Delta = 0.48302 eV, raw U = -0.14845 eV
  U after q^2 Delta correction = 0.33457 eV
  leftover, spread formula = 0.06807, 0.07029 eV
216 atoms: L = 1.308 nm, Delta = 0.16101 eV
  2 Delta = 0.32202 eV, raw U = -0.03488 eV
  U after q^2 Delta correction = 0.28713 eV
  leftover, spread formula = 0.02063, 0.02083 eV
512 atoms: L = 1.744 nm, Delta = 0.12076 eV
  2 Delta = 0.24151 eV, raw U = 0.03374 eV
  U after q^2 Delta correction = 0.27526 eV
  leftover, spread formula = 0.00875, 0.00879 eV
1000 atoms: L = 2.180 nm, Delta = 0.09660 eV
  2 Delta = 0.19321 eV, raw U = 0.07778 eV
  U after q^2 Delta correction = 0.27099 eV
  leftover, spread formula = 0.00449, 0.00450 eV
64 atoms, raw E(1), E(2) = -1.65677, -3.46200 eV
isolated levels 0/+, +/2+ = 1.44433, 1.17783 eV
raw 64 levels 0/+, +/2+ = 1.65677, 1.80523 eV
corrected 64 levels 0/+, +/2+ = 1.41526, 1.08069 eV
raw 64-atom level 0/2+ = 1.73100 eV
critical L, simple formula = 1.5804 nm
critical L, full model = 1.5036 nm
+ window, isolated = 0.2665 eV
+ window, raw 64 atoms = 0.0000 eV
+ window with 0.1 eV alignment = 0.2665 eV
temperature, kT = 450 K, 0.03878 eV
largest + fraction, isolated = 0.96882
largest + fraction, raw 64 atoms = 0.12852
2 Delta with frozen ions, 64 atoms = 0.72082 eV
gate permittivity, distance = 20.0, 2.0 nm
real interface image, q=1 = -0.00644 eV
real interface change of U = -0.01287 eV
neighbour orbital overlap, 64 atoms = 0.01050
overlap times |E(1)| = 0.01517 eV (not the level shift)
carrier density = 1.0e+16 cm^-3
carrier screening length = 45.59 nm
all tests passed
```
